An Elastic Size Model of 3d Interstitial Diffusion in Silicon

**Q:** I anneal silicon contaminated with 3d metals. Nickel reaches the gettering sinks and titanium hardly moves. Both are interstitials in the same crystal, so where can such a difference come from?

**A:** Follow one hop. Silicon atoms sit on an fcc lattice and on a copy of it shifted by (¼,¼,¼)a, where a is the lattice constant. An isolated interstitial metal atom rests at a tetrahedral site T, for instance (½,½,½)a. The next T site is at (¾,¾,¾)a, and halfway lies the hexagonal site H, at (⅝,⅝,⅝)a.

From T, the nearest silicon atoms are displaced by vectors such as (−¼,−¼,−¼)a, and there are four of them. From H they are displaced by vectors such as (−⅜,⅛,⅛)a, and there are six, forming a puckered ring. The distances are

R_T = a√(3/16) = √3 a/4 = 0.2351 nm

R_H = a√(9/64 + 1/64 + 1/64) = √11 a/8 = 0.2251 nm

for a = 0.543 nm. The atom must pass through an opening that is tighter by Δ = R_T − R_H = 0.0100 nm and has more atoms around it. A larger atom has to push harder.

**Q:** How do you turn "push harder" into an energy?

**A:** I treat the metal atom as a rigid sphere of radius r_M. It keeps silicon atoms at least d = r_M + r_Si away, with r_Si = √3 a/8 = 0.1176 nm, half a bond length. If the ideal distance R is smaller than d, each neighbour must move outward by the gap g = d − R. All other silicon atoms relax freely, and the neighbours may slide sideways.

In a harmonic host, let f_j be the outward force on neighbour j. The outward displacement of neighbour i is Σ_j C_ij f_j, where C is the compliance of the relaxed lattice. Setting every displacement equal to g gives

f_i = g Σ_j (C⁻¹)_ij.

The work done by forces that grow linearly from zero is half of force times displacement:

E = ½ Σ_i f_i g = ½Kg², K = Σ_ij (C⁻¹)_ij.

The barrier is the energy at H minus the energy at T:

E_m = ½K_H(d − R_H)² − ½K_T(d − R_T)².

This holds for d ≥ R_T, while no further shell touches.

**Q:** Where do K_H and K_T come from? If you fit them to diffusion data, the argument is circular.

**A:** They come from the elasticity of silicon. I use the Keating energy, with bond length r₀ = √3 a/4:

E = Σ_bonds (3α/8r₀²)(r² − r₀²)² + Σ_angles (3β/8r₀²)(r·r′ + r₀²/3)².

Here r and r′ are bond vectors from a common atom. Rough values for silicon are α = 48 N/m and β = 14 N/m.

A small strain e along a cube axis shows what they mean. Each bond has a component of magnitude a/4 on that axis, so r² changes by 2e(a/4)² = a²e/8, and r·r′ changes by ±a²e/8. Since 3/(8r₀²) = 2/a², each bond stores (2α/a²)(a²e/8)² = αa²e²/32, and each angle stores βa²e²/32. A cube of volume a³ has 16 bonds and 48 angles, so the energy density is

(16α + 48β)e²/(32a) = ½[(α + 3β)/a]e².

The bracket is C11, here 166 GPa, close to that of real silicon.

For the stiffnesses, expand to second order. If w and w′ are the changes of the bond vectors r and r′, a bond contributes (3α/2r₀²)(r·w)² and an angle contributes (3β/8r₀²)(r′·w + r·w′)². These terms give a linear system for the atomic displacements. Solving it for a periodic cell of 512 atoms, with fixed volume and zero mean displacement, yields C and then

K_H = 8038 eV/nm², K_T = 5273 eV/nm².

The last digits depend on the cell: with 13824 atoms the values fall to 8001 and 5259 eV/nm². Per touching atom the 512-atom values are 1340 eV/nm² at H and 1318 eV/nm² at T. The two are nearly equal for these values of α and β, so K_H/K_T ≈ 1.5 is close to the ratio of contacts, six to four. This is not a general rule, because the stiffness ratio depends on β/α: it is 2.2 at β/α = 0.1, 1.07 at β/α = 1, and below one at β/α = 3.

**Q:** The resting site is strained too. Could a larger atom raise the T energy as much as the H energy, and leave the barrier unchanged?

**A:** That must be checked. Differentiate with respect to d:

dE_m/dd = K_H(d − R_H) − K_T(d − R_T).

For d > R_T both gaps are positive, the H gap is larger by Δ, and K_H > K_T for the silicon constants. The derivative is therefore positive, and in this model a larger atom has a higher barrier.

To separate the causes, write g_T = d − R_T, so that d − R_H = g_T + Δ. Expanding the square gives

E_m = ½K_H(g_T² + 2g_TΔ + Δ²) − ½K_T g_T²
= ½(K_H − K_T)g_T² + K_HΔg_T + ½K_HΔ².

The first term comes from the stiffer shell at H, and the last from the tighter opening alone, independent of size. The middle term couples the tighter opening to the size of the atom.

**Q:** Is H really the top of the path? The sphere might find another point harder to pass.

**A:** For a small enough sphere it does. The ring's six atoms lie in two planes of three, at a/(8√3) on either side of H along the path. Their distance ρ from the path axis follows from

ρ² = 11a²/64 − a²/192 = 32a²/192 = a²/6.

In the plane of one triplet the sphere is thus a/√6 = 0.2217 nm from three atoms, closer than at H. A sphere with d between 0.2217 and 0.2251 nm touches there but not at H, so its highest energy cannot be at H.

A larger sphere presses on all six atoms at H. Computing the energy along the straight T–H line, with every possible contact included, puts the top at H down to about d = 0.232 nm. All seven metals treated here lie above that. I assume that the atom stays on this line; I have not computed its stability against sideways motion.

**Q:** Why should atoms get smaller from titanium to nickel, when each has one more electron?

**A:** Each step also adds one unit of nuclear charge. The new electron enters the 3d shell, where it screens the nucleus from the other outer electrons by less than one unit. They feel a stronger net attraction and contract.

Hartree–Fock-type calculations for free atoms, made spherical by spreading the 3d electrons evenly over the five orbitals, show this. With two 4s electrons, the root-mean-square 4s radius falls from 0.201 nm in Ti to 0.172 nm in Ni. The even spreading leaves a spurious self-repulsion in the open 3d shell; Hartree–Fock averaged over the states of the configuration, which is free of it, gives 0.214 and 0.175 nm. In the usual picture of a neutral interstitial the 4s electrons move into 3d. For free atoms in that configuration, configuration-average Hartree–Fock in a large basis gives a 3d radius that shrinks by nearly half, from 0.141 nm in Ti to 0.075 nm in Ni. The listed 3d radii are unreliable at the start of the series: the self-repulsion leaves the Ti 3d orbital barely bound, and its 0.168 nm grows to about 0.21 nm when more diffuse d functions are added. Both radii fall at every step of the series.

These orbital radii are not contact radii. For r_M I take rough metallic radii at the two ends, 0.145 nm for Ti and 0.125 nm for Ni, and interpolate with the 4s radius s:

r_M = 0.125 nm + (0.020 nm)(s − s_Ni)/(s_Ti − s_Ni).

The values between the ends are model inputs, not measured sizes. Interpolating with the configuration-average 4s radii instead raises the intermediate barriers below by 0.04 eV or less.

**Q:** What barriers do you get?

**A:** For titanium d = 0.2626 nm, with gaps of 0.03745 nm at H and 0.02744 nm at T:

E_m = ½(8038)(0.03745)² − ½(5273)(0.02744)² ≈ 5.64 − 1.99 ≈ 3.7 eV.

For nickel d = 0.2426 nm, with gaps of 0.0174 and 0.0074 nm:

E_m = ½(8038)(0.0174)² − ½(5273)(0.0074)² ≈ 1.22 − 0.14 ≈ 1.1 eV.

The metals between them fall in order: V 3.0, Cr 2.4, Mn 2.0, Fe 1.6 and Co 1.3 eV. Of the total drop of 2.57 eV, the middle term of the expansion supplies 2.208 − 0.598 = 1.61 eV and the shell-stiffness term 1.041 − 0.076 ≈ 0.96 eV. The size-independent term is 0.40 eV for both metals and cancels.

**Q:** And the diffusivity?

**A:** Each T site has four exits of length l = √3 a/4. Let each be taken at the rate w = ν exp(−E_m/kT), with attempt frequency ν. The four jump vectors from any site sum to zero, so successive jumps are uncorrelated, and

D = 4wl²/6 = (4w/6)(3a²/16) = a²w/8.

With ν = 5 THz for all metals, the prefactor a²ν/8 is 1.84×10⁻³ cm²/s. At 1173 K, kT = 0.1011 eV, which gives D ≈ 4×10⁻¹⁹ cm²/s for Ti and 4×10⁻⁸ cm²/s for Ni. Their ratio is about 10¹¹.

**Q:** That cannot be right for nickel. In one hour your √(Dt) is 125 µm, and my wafer is 700 µm thick. Real nickel crosses it far sooner.

**A:** I agree. Measured barriers are roughly 1.8 eV for titanium and a few tenths of an eV for nickel, so the rigid model is far too high at both ends. One assumption that cannot hold is the rigid contact, since a real metal atom and its neighbours can be squeezed together.

Give each contact a spring constant κ. For a shell of n equivalent atoms, a force f on each moves the lattice by nf/K and compresses the contact by f/κ. The sum must equal the gap:

g = f(n/K + 1/κ).

The energy is ½nfg = ½K′g², with

1/K′ = 1/K + 1/(nκ).

As an illustration, give the contact the stiffness of the Keating bond term alone, without the angle terms. For a small stretch x, r² − r₀² ≈ 2r₀x, so the bond energy is (3α/8r₀²)(2r₀x)² = ½(3α)x², and κ = 3α. The barriers become 1.46 eV for Ti and 0.43 eV for Ni. Then

D(Ti) = 1.84×10⁻³ exp(−1.458/0.1011) ≈ 1×10⁻⁹ cm²/s

D(Ni) = 1.84×10⁻³ exp(−0.432/0.1011) ≈ 3×10⁻⁵ cm²/s.

The one-hour lengths are about 20 µm and 3 mm. On these numbers nickel reaches a sink on the back of the wafer, while titanium needs one close by. This assumes free interstitials at a constant 1173 K, without trapping or pairing. The barriers now have a realistic scale, but κ was chosen, not calculated for these metals, so this does not confirm the model.

**Q:** How much of the trend survives the other uncertainties?

**A:** The radius matters strongly. Adding 0.005 nm raises the rigid-contact barrier by 0.8 eV for Ti and 0.5 eV for Ni. Neighbouring metals differ by 0.3 to 0.7 eV, so the model cannot fix their order. Real metallic radii are also nearly equal for Fe, Co and Ni. Used directly, they would give a much smaller rise in D over that part of the series, and the steady descent found here follows from the interpolation.

Other corrections keep the order of the two ends. Full relaxation of the anharmonic Keating energy gives rigid-contact barriers of 4.0 and 1.1 eV. Thermal expansion of the lattice, at a rough 4×10⁻⁶ per kelvin and with d held fixed, lowers them by about 0.1 eV. Using 216 atoms instead of 512 changes them by 0.03 eV or less, and a cell of 13824 atoms lowers them by 0.02 eV or less. At equal spring constants ν varies as the inverse square root of the mass, which multiplies D(Ni)/D(Ti) by 0.90, against the trend. The leading tunnelling correction is 1 + (hν_b/kT)²/24, where ν_b is the magnitude of the imaginary frequency at the barrier top. If ν_b is taken equal to the attempt frequency of 5 THz, the correction is 1.002.

**Q:** So is size the cause?

**A:** Size is a sufficient cause within this model, and it gives the right direction. The model leaves out changes in bonding, spin and charge state between T and H, and I have not calculated them. Each 0.1 eV of such energy changes D by a factor of 2.7 at 1173 K, and about 0.25 eV would reorder cobalt and nickel even with rigid contacts. To reverse the order of titanium and nickel with the soft contacts, and the same κ for both metals, it would have to favour titanium by more than 1.46 − 0.43 = 1.03 eV. The numerical output below lists the values for all seven metals.

Table of computed values

```
Inputs: a = 0.543 nm; alpha = 48, beta = 14 N/m
Temperature 1173 K; kT = 0.1011 eV; nu = 5 THz
Rough metal radii: Ti 0.145, Ni 0.125 nm
Silicon radius r_Si = 0.1176 nm
R_T = 0.2351 nm (4 atoms); R_H = 0.2251 nm (6 atoms)
Second shell at T: 0.2715 nm; R_T-R_H = 0.0100 nm
Host C11 = 166 GPa; B = 97 GPa
K_H = 8038 eV/nm2; K_T = 5273 eV/nm2
Per touching atom: H 1340, T 1318 eV/nm2
Free-atom rms radii (nm): 4s in 4s2 atom, 3d in 4s0 atom
  Ti 0.2013 0.1678
  V  0.1945 0.1367
  Cr 0.1886 0.1208
  Mn 0.1839 0.1009
  Fe 0.1796 0.0900
  Co 0.1757 0.0811
  Ni 0.1721 0.0740
Metal: r_M (nm), d (nm), d-R_H (nm), d-R_T (nm)
  Ti 0.1450 0.2626 0.0374 0.0274
  V  0.1404 0.2579 0.0328 0.0228
  Cr 0.1363 0.2539 0.0288 0.0187
  Mn 0.1331 0.2507 0.0256 0.0155
  Fe 0.1301 0.2477 0.0226 0.0126
  Co 0.1274 0.2450 0.0199 0.0099
  Ni 0.1250 0.2426 0.0174 0.0074
Metal: E_m (eV), D (cm2/s), 1 h length sqrt(Dt) (um)
  Ti 3.651 3.80e-19 0.00037
  V  2.958 3.59e-16 0.0114
  Cr 2.397 9.29e-14 0.183
  Mn 1.987 5.35e-12 1.39
  Fe 1.632 1.80e-10 8.04
  Co 1.332 3.47e-09 35.4
  Ni 1.078 4.32e-08 125
Wafer thickness 700 um; D0 = 1.84e-03 cm2/s
Barrier drop Ti to Ni 2.573 eV; D ratio Ni/Ti 1.14e+11
Barrier parts (eV): stiffness, cross, opening
  Ti 1.041 2.208 0.403
  Ni 0.076 0.598 0.403
Largest change from further contacts 0.0000 eV
H is the path top down to d = 0.2321 nm (0.0005 nm scan)
Neglected effects, values for Ti and Ni:
  anharmonic-host barrier (eV): 4.0156, 1.1331
  soft-contact barrier (eV): 1.4582, 0.4321
  shift for radius +0.005 nm (eV): 0.8161, 0.5397
  shift by thermal expansion (eV): -0.1171, -0.0773
  shift in 216- vs 512-atom cell (eV): 0.0298, 0.0080
  second-shell clearance at T (nm): 0.0088, 0.0289
Mass factor in D, Ni/Ti: 0.903
Tunnelling factor (Wigner): 1.0017
Factor in D per 0.1 eV electronic shift: 2.69
```
